\section*{Growing and etching a surface at constant speed}

\textbf{Lecturer.} Let $\varphi<0$ mark the solid and $\varphi>0$ the gas. The initial function $\varphi_0$ is Lipschitz continuous on $\mathbb{R}^n$ with constant $K$, and the solid grows along its outward normal at a constant speed $F>0$:
\begin{equation}
\varphi_t+F|\nabla\varphi|=0,\qquad \varphi(x,0)=\varphi_0(x).
\label{eq:ls}
\end{equation}
The candidate for its solution is the Hopf--Lax formula
\begin{equation}
\varphi(x,t)=\min_{|y-x|\le Ft}\varphi_0(y).
\label{eq:hl}
\end{equation}
The minimum is attained, because $\varphi_0$ is continuous and the closed ball is compact.

\subsection*{Problem 1: growth in two steps}
Show that for $0<h<t$ the formula \eqref{eq:hl} can be restarted from time $t-h$, and that $\varphi$ is Lipschitz continuous in space and time.

\subsection*{Solution 1}
\textbf{Student.} Two minima in a row could reach points that one minimum misses, or miss some that it reaches. What rules that out?

\textbf{Lecturer.} Compare the two sets of reachable points. If $|z-x|\le Fh$ and $|y-z|\le F(t-h)$, the triangle inequality gives $|y-x|\le Ft$. Conversely, given $|y-x|\le Ft$, choose $z=x+(h/t)(y-x)$. Then $|z-x|\le Fh$ and $|y-z|=(1-h/t)|y-x|\le F(t-h)$. The sets agree, so
\begin{equation}
\varphi(x,t)=\min_{|z-x|\le Fh}\varphi(z,t-h).
\label{eq:dp}
\end{equation}

\textbf{Student.} And the continuity?

\textbf{Lecturer.} Write $y=x+d$ with $|d|\le Ft$. Moving $x$ to $x'$ changes each $\varphi_0(x+d)$ by at most $K|x-x'|$, hence also their minimum. With this bound at time $t-h$, equation \eqref{eq:dp} yields
\begin{equation}
\varphi(x,t-h)-KFh\le\varphi(x,t)\le\varphi(x,t-h).
\end{equation}
So $\varphi$ has Lipschitz constant $K$ in space and $KF$ in time.

\subsection*{Problem 2: the viscosity solution}
A continuous $\varphi$ is a viscosity solution of \eqref{eq:ls} if, for every smooth $\psi$ and every point $(x_0,t_0)$ with $t_0>0$, a local maximum of $\varphi-\psi$ there implies $\psi_t+F|\nabla\psi|\le0$, and a local minimum implies $\psi_t+F|\nabla\psi|\ge0$. Show that \eqref{eq:hl} passes both tests.

\subsection*{Solution 2}
\textbf{Student.} Why not insert the formula into the differential equation?

\textbf{Lecturer.} A minimum of smooth functions can have kinks, where $\nabla\varphi$ does not exist. The test function carries the derivatives instead.

Suppose $\varphi-\psi$ has a local maximum at $(x_0,t_0)$. For a unit vector $e$ and small $h>0$, put $z=x_0+Fhe$. By \eqref{eq:dp}, $\varphi(x_0,t_0)\le\varphi(z,t_0-h)$, so the maximum gives
\begin{equation}
\psi(x_0,t_0)-\psi(z,t_0-h)\le\varphi(x_0,t_0)-\varphi(z,t_0-h)\le0.
\end{equation}
The left side is $h(\psi_t-Fe\cdot\nabla\psi)+o(h)$. Divide by $h$, let $h\to0$, and choose $e=-\nabla\psi/|\nabla\psi|$, or any $e$ if the gradient vanishes. The result is $\psi_t+F|\nabla\psi|\le0$.

\textbf{Student.} For a local minimum, an inequality for every direction would point the wrong way.

\textbf{Lecturer.} There we use one point, a minimiser $z_h$ in \eqref{eq:dp}. It satisfies $\varphi(x_0,t_0)=\varphi(z_h,t_0-h)$, and the local minimum gives
\begin{equation}
0\le\psi(x_0,t_0)-\psi(z_h,t_0-h)
= h\psi_t-\nabla\psi\cdot(z_h-x_0)+o(h).
\end{equation}
Since $|z_h-x_0|\le Fh$, the right side is at most $h(\psi_t+F|\nabla\psi|)+o(h)$. Dividing by $h$ and letting $h\to0$ gives the second inequality.

\textbf{Student.} Could another function pass both tests with the same initial values?

\textbf{Lecturer.} The Crandall--Lions comparison theorem gives uniqueness among functions uniformly continuous on $\mathbb{R}^n\times[0,T]$. By Problem 1, our $\varphi$ belongs to that class for every finite $T$. Hence \eqref{eq:hl} is its unique viscosity solution.

\subsection*{Problem 3: from the function to the solid}
Let $\Omega_0=\{\varphi_0<0\}$ and $\Omega(t)=\{x:\varphi(x,t)<0\}$. Find $\Omega(t)$.

\subsection*{Solution 3}
\textbf{Lecturer.} The minimum in \eqref{eq:hl} is negative precisely when the closed ball about $x$ contains a point $y$ of $\Omega_0$. Read from $y$ instead of $x$, this says
\begin{equation}
\Omega(t)=\bigcup_{y\in\Omega_0}\{x:|x-y|\le Ft\}.
\label{eq:balls}
\end{equation}

\textbf{Student.} If I rescale $\varphi_0$ inside the solid, does the film change?

\textbf{Lecturer.} Equation \eqref{eq:balls} contains $\varphi_0$ through $\Omega_0$ alone, so two functions with the same negative set give the same film. Moreover, $\Omega_0$ is open: a point $y\ne x$ in it can be moved slightly towards $x$ without leaving $\Omega_0$. Therefore, for $t>0$,
\begin{equation}
\Omega(t)=\{x:\operatorname{dist}(x,\Omega_0)<Ft\}.
\label{eq:dist}
\end{equation}
Each point of the new surface lies at distance $Ft$ from the original solid.

\subsection*{Problem 4: a sharp corner}
In the plane, take the solid quadrant $x_1<0$, $x_2<0$ with $\varphi_0=\max(x_1,x_2)$. Find $\varphi$ near the diagonal, and decide whether the corner stays sharp.

\subsection*{Solution 4}
\textbf{Student.} I propose $w=\max(x_1,x_2)-Ft$. It has the right initial values and satisfies \eqref{eq:ls} at every point off the diagonal. Its corner stays sharp. What is wrong with it?

\textbf{Lecturer.} Test it on the diagonal with $\psi=(x_1+x_2)/2-Ft$. The difference $w-\psi=|x_1-x_2|/2$ has a minimum there, but
\begin{equation}
\psi_t+F|\nabla\psi|=-F\left(1-\frac{1}{\sqrt2}\right)<0.
\end{equation}
The test at a minimum demands a value of at least zero, so $w$ is not the viscosity solution.

\textbf{Student.} Then what does the formula put there?

\textbf{Lecturer.} Let $r=Ft$. A value $m$ or lower is reachable if the quadrant $y_1\le m$, $y_2\le m$ lies within distance $r$ of $(x_1,x_2)$. For $|x_1-x_2|\le r$, the lowest such $m$ satisfies $m\le x_1$, $m\le x_2$ and $(x_1-m)^2+(x_2-m)^2=r^2$. The lower root of this quadratic is
\begin{equation}
\varphi=\frac{x_1+x_2-\sqrt{2F^2t^2-(x_1-x_2)^2}}{2}.
\end{equation}
Setting $\varphi=0$ gives $x_1^2+x_2^2=F^2t^2$ with $x_1,x_2\ge0$. The corner becomes a quarter circle centred on the original edge.

\subsection*{Problem 5: etching, and etching back}
Let the solid recede at constant speed $E>0$. Find the solution. Then grow a layer of thickness $r$ on the solid $\{x_1<0\ \text{or}\ x_2<0\}$, etch by the same $r$, and find what remains of the layer.

\subsection*{Solution 5}
\textbf{Lecturer.} The equation is now $\varphi_t-E|\nabla\varphi|=0$. Put $v=-\varphi$. A local maximum of $\varphi-\psi$ is a local minimum of $v-(-\psi)$, and conversely, so $v$ is a viscosity solution of the growth equation with speed $E$. Applying \eqref{eq:hl} to $v$ and changing the sign back gives
\begin{equation}
\varphi(x,t)=\max_{|y-x|\le Et}\varphi_0(y).
\end{equation}
The set $\varphi\ge0$, gas and surface together, now grows by closed balls.

\textbf{Student.} Then etching by $r$ should undo growth by $r$.

\textbf{Lecturer.} Try it in this inner corner. After growth, the gas with its surface is $x_1\ge r$, $x_2\ge r$. Etching adds discs of radius $r$ about its points. For a point in the square $0<x_1,x_2<r$, the nearest possible centre is $(r,r)$. The point is cleared if it lies within $r$ of that centre; otherwise it keeps its film. The remaining area is the square minus a quarter disc:
\begin{equation}
A_{\mathrm{res}}=\left(1-\frac{\pi}{4}\right)r^2.
\label{eq:res}
\end{equation}

\textbf{Student.} Does the rounded outer corner of Problem 4 also keep a residue?

\textbf{Lecturer.} No. A gas point with $x_2\ge0$ lies within $r$ of $(x_1,x_2+r)$, which is at least $r$ away from the original quadrant and so is not inside the grown solid. It is cleared, and the same holds for $x_1\ge0$ by symmetry. The sharp outer corner returns.

\subsection*{Problem 6: Al$_2$O$_3$ on rectangular Si fins}
Long Si fins of width $W=$ 8 nm and height $H=$ 50 nm stand on a flat Si floor with pitch $P=$ 30 nm. Al$_2$O$_3$ grows on every exposed surface at an assumed constant speed $F=$ 0.02 nm/s for 300 s. Find the film's cross-sectional area per period, the residue after an equally deep isotropic etch, and the time at which neighbouring sidewall films meet.

\subsection*{Solution 6}
\textbf{Lecturer.} The fins are uniform along their length, so the balls in \eqref{eq:balls} reduce to discs in the cross-section. The thickness is $r=Ft=$ 6 nm. Here $W+2r<P$ and $r<H$, so the sidewall films are still separate and the floor film lies below the fin tops.

\textbf{Student.} The exposed perimeter per period is $P+2H$. Why not multiply by $r$?

\textbf{Lecturer.} Follow the corners. That product counts a square $r^2$ twice at each of the two inner corners and omits a quarter disc at each of the two outer ones. Thus
\begin{equation}
A=r(P+2H)-2r^2+2\,\frac{\pi r^2}{4}
=r(P+2H)-\left(2-\frac{\pi}{2}\right)r^2.
\end{equation}
The film area is 764.5 nm$^2$. Your product gives 780.0 nm$^2$, too much by 15.45 nm$^2$.

\textbf{Student.} With sharp outer corners, each quarter disc would become a square, and my product would be right.

\textbf{Lecturer.} Yes, but for the film that Problem 4 rejected. Its outer corner would lie $\sqrt2\,r=$ 8.49 nm from the Si edge, whereas \eqref{eq:dist} requires 6 nm.

For the etch-back, \eqref{eq:res} applies at both feet of a fin. Each keeps 7.73 nm$^2$ of Al$_2$O$_3$, or 15.5 nm$^2$ per period.

The sidewall films meet when $2Ft=P-W$:
\begin{equation}
t_{\mathrm m}=\frac{P-W}{2F}.
\end{equation}
This is 550 s for the assumed speed.

\textbf{Student.} Just before that, the surface at mid-gap is at height $(P-W)/2$. Just afterwards it is above the fin tops. How can a continuous $\varphi$ make it jump?

\textbf{Lecturer.} On the mid-plane, every point between heights $(P-W)/2$ and $H$ has the same distance $(P-W)/2$ from the Si. By \eqref{eq:dist}, all of them join the solid as soon as $Ft$ exceeds that distance. The surface jumps while $\varphi$ passes continuously through zero.

Afterwards the two nearest fin edges determine the mid-gap height:
\begin{equation}
y_{\mathrm{mid}}=H+\sqrt{F^2t^2-\frac{(P-W)^2}{4}}.
\end{equation}
If growth continues to 650 s, this height is 56.9 nm, while the film above the fins reaches $H+Ft=$ 63 nm. The surface therefore has a dip of depth 6.07 nm between the fins. The same union of discs describes the separate films and the merged one.